# Choosing Depth Splitting for Channelled Tails in Ion Implantation Simulations: test program

```python
# Result under test: splitting ions at chosen depths and dividing their weights
# preserves the mean implant profile. Tail variance per source ion is
#   source variance + sum_k q_k / N_k,
# q_k: variance created in layer k without splitting; N_k: copies per source path.
# K: transition matrix of moving ions; stop: stopping probability in a layer.
# State: channelled or random motion, and remaining energy in integer quanta.
# alive[k]: unsplit state distribution entering layer k.
# Work: number of ion-layer events. Tail: ions stopped beyond 200 nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import binom

LAYER_NM = 5.0
QUANTUM_EV = 250.0
E_MAX = 40
LAYERS = 240
TAIL_LAYER = 40
ENTRY_CHANNELLED = 0.30
DECHANNEL = 0.15
RECAPTURE = 0.02
RANDOM_P = 0.20
CHANNEL_P = 0.75
SOURCES = 100000
DOSE_CM2 = 1e13
BINS = 6


def transition(hazard_scale=lambda energy: 1.0):
    """Transition matrix from the event probabilities."""
    matrix = np.zeros((2 * E_MAX, 2 * E_MAX))
    base_hazard = -np.log(1 - DECHANNEL)
    for energy in range(1, E_MAX + 1):
        leave = 1 - np.exp(-base_hazard * hazard_scale(energy))
        p_loss = CHANNEL_P * np.sqrt(energy / E_MAX)
        for loss in range(3):
            left = energy - loss
            if left > 0:
                prob = binom.pmf(loss, 2, p_loss)
                matrix[energy - 1, left - 1] += prob * (1 - leave)
                matrix[energy - 1, E_MAX + left - 1] += prob * leave
        for loss in range(1, energy):
            left = energy - loss
            prob = RANDOM_P * (1 - RANDOM_P) ** (loss - 1)
            row = E_MAX + energy - 1
            matrix[row, left - 1] += prob * RECAPTURE
            matrix[row, E_MAX + left - 1] += prob * (1 - RECAPTURE)
    return matrix


def start_state(fraction):
    state = np.zeros(2 * E_MAX)
    state[E_MAX - 1] = fraction
    state[2 * E_MAX - 1] = 1 - fraction
    return state


K = transition()
stop = 1 - K.sum(axis=1)
start = start_state(ENTRY_CHANNELLED)
alive = np.zeros((LAYERS + 1, 2 * E_MAX))
alive[0] = start
for layer in range(LAYERS):
    alive[layer + 1] = alive[layer] @ K
population = alive[:LAYERS].sum(axis=1)
profile = alive[:LAYERS] @ stop
assert alive[-1].sum() < 1e-12
assert abs(profile.sum() - 1) < 1e-11


def variance_parts(hit):
    """Mean score and variance created in each layer; source part in layer 0."""
    value = np.zeros(2 * E_MAX)
    parts = np.zeros(LAYERS)
    for layer in range(LAYERS - 1, -1, -1):
        ending = stop * hit[layer]
        new_value = K @ value + ending
        second = K @ value**2 + ending
        parts[layer] = alive[layer] @ (second - new_value**2)
        value = new_value
    mean = start @ value
    parts[0] += start @ value**2 - mean**2
    return mean, parts


layer_index = np.arange(LAYERS)
tail_mean, tail_parts = variance_parts(layer_index >= TAIL_LAYER)
assert np.isclose(tail_mean, profile[TAIL_LAYER:].sum(), rtol=1e-9)
assert np.isclose(tail_parts.sum(), tail_mean * (1 - tail_mean), rtol=1e-9)

# Double the copies when the expected population has halved.
split_layers = []
copies = np.ones(LAYERS)
number = 1
for layer in range(LAYERS):
    if 0 < layer < TAIL_LAYER and number * population[layer] <= 0.5:
        number *= 2
        split_layers.append(layer)
    copies[layer] = number
final_copies = int(copies[-1])
split_variance = np.sum(tail_parts / copies)
plain_variance = tail_parts.sum()
split_work = np.sum(copies * population)
plain_work = population.sum()

# Full distribution of the number of tail copies, from its generating function.
points = 2 * final_copies
roots = np.exp(2j * np.pi * np.arange(points) / points)
generating = np.tile(roots, (2 * E_MAX, 1))
for layer in range(TAIL_LAYER - 1, -1, -1):
    generating = K @ generating + stop[:, None]
    if layer in split_layers:
        generating = generating**2
pmf = np.fft.fft(start @ generating).real / points
pmf = pmf[:final_copies + 1]
scores = np.arange(final_copies + 1) / final_copies
pgf_mean = pmf @ scores
pgf_variance = pmf @ (scores - pgf_mean)**2
fourth_moment = pmf @ (scores - pgf_mean)**4
assert abs(pmf.sum() - 1) < 1e-10
assert np.isclose(pgf_mean, tail_mean, rtol=1e-7)
assert np.isclose(pgf_variance, split_variance, rtol=1e-6)


def simulate(copy_plan, seed):
    """Sample individual events; return scores and work for each source ion."""
    rng = np.random.default_rng(seed)
    source = np.arange(SOURCES)
    energy = np.full(SOURCES, E_MAX)
    channelled = rng.random(SOURCES) < ENTRY_CHANNELLED
    result = np.zeros((SOURCES, BINS))
    work = np.zeros(SOURCES)
    previous = 1
    for layer in range(LAYERS):
        factor = int(copy_plan[layer] / previous)
        if factor > 1:
            source = np.repeat(source, factor)
            energy = np.repeat(energy, factor)
            channelled = np.repeat(channelled, factor)
        previous = copy_plan[layer]
        work += np.bincount(source, minlength=SOURCES)
        chance = CHANNEL_P * np.sqrt(energy / E_MAX)
        soft_loss = rng.binomial(2, chance)
        hard_loss = rng.geometric(RANDOM_P, len(energy))
        energy = energy - np.where(channelled, soft_loss, hard_loss)
        ended = energy <= 0
        place = min(layer // 10, BINS - 1)
        np.add.at(result[:, place], source[ended], 1 / previous)
        moving = ~ended
        source, energy = source[moving], energy[moving]
        channelled = channelled[moving]
        draw = rng.random(len(source))
        channelled = np.where(channelled, draw >= DECHANNEL,
                              draw < RECAPTURE)
        if len(source) == 0:
            break
    assert len(source) == 0
    return result, work


plain_scores, plain_events = simulate(np.ones(LAYERS), 1201)
split_scores, split_events = simulate(copies, 1202)
rows = []
for place in range(BINS):
    hit = np.minimum(layer_index // 10, BINS - 1) == place
    mean, parts = variance_parts(hit)
    errors = [np.sqrt(parts.sum() / SOURCES),
              np.sqrt(np.sum(parts / copies) / SOURCES)]
    estimates = [plain_scores[:, place].mean(), split_scores[:, place].mean()]
    for estimate, error in zip(estimates, errors):
        assert abs(estimate - mean) < 4.5 * error
    assert errors[1] <= errors[0] * (1 + 1e-10)
    rows.append((mean, estimates, errors))

plain_tail = plain_scores[:, 4:].sum(axis=1)
split_tail = split_scores[:, 4:].sum(axis=1)
sample_variance = split_tail.var(ddof=1)
variance_error = np.sqrt((fourth_moment - pgf_variance**2) / SOURCES)
assert abs(sample_variance - split_variance) < 5 * variance_error
for events, expected in [(plain_events, plain_work),
                         (split_events, split_work)]:
    event_error = events.std(ddof=1) / np.sqrt(SOURCES)
    assert abs(events.mean() - expected) < 4.5 * event_error

# Shared history leaves a variance floor after one split at 100 nm.
single_layer = 20
future_value = np.ones(2 * E_MAX)
for layer in range(single_layer, TAIL_LAYER):
    future_value = K @ future_value
floor = alive[single_layer] @ future_value**2 - tail_mean**2
assert np.isclose(floor, tail_parts[:single_layer].sum(), rtol=1e-8)

# Work bound for depth-only schedules that follow every ion until it stops,
# tested with random schedules.
group_variance = np.maximum(tail_parts[:TAIL_LAYER], 0)
group_work = population[:TAIL_LAYER].copy()
group_work[-1] += population[TAIL_LAYER:].sum()
bound = np.sum(np.sqrt(group_variance * group_work))**2
rng = np.random.default_rng(44)
for trial in range(200):
    trial_copies = np.cumprod(rng.choice([1, 2, 3], TAIL_LAYER,
                                       p=[0.75, 0.2, 0.05]))
    product = (np.sum(group_variance / trial_copies)
               * np.sum(group_work * trial_copies))
    assert product >= bound * (1 - 1e-12)
assert split_variance * split_work >= bound
gains = {}
for factor in (2, 4, 8):
    plan_copies = copies ** (np.log(factor) / np.log(2))
    trial_variance = np.sum(tail_parts / plan_copies)
    trial_work = np.sum(population * plan_copies)
    gains[factor] = plain_variance * plain_work / (trial_variance * trial_work)
assert gains[2] > 1 and gains[8] < 1


def tail_after(initial, matrix, early_matrix=None):
    state = initial.copy()
    for layer in range(TAIL_LAYER):
        use_early = early_matrix is not None and layer < 10
        state = state @ (early_matrix if use_early else matrix)
    return state.sum()


# Neglected effects: energy-dependent dechannelling, heating, lattice damage.
# The damage estimate is rough: at 10 keV the high-energy critical angle is far
# outside its range, and the force is taken as unscreened. Allowing for both
# about halves the cross section.
energy_tail = tail_after(start, transition(lambda e: E_MAX / e))
DEBYE_K = 540.0


def vibration(temperature):
    top = DEBYE_K / temperature
    integral = quad(lambda x: x / np.expm1(x) if x else 1.0, 0, top)[0]
    return integral / top**2 + 0.25


heat_ratio = vibration(350.0) / vibration(300.0)
heat_tail = tail_after(start, transition(lambda e: heat_ratio))
energy_ev = E_MAX * QUANTUM_EV
coulomb_ev_nm = const.e / (4 * np.pi * const.epsilon_0) * 1e9
pair_ev_nm = 5 * 14 * coulomb_ev_nm
ROW_SPACING_NM = 0.543
DISPLACEMENT_EV = 15.0
NUCLEAR_SHARE = 0.5
critical_angle = np.sqrt(2 * pair_ev_nm / (energy_ev * ROW_SPACING_NM))
cross_section = np.pi * (pair_ev_nm / (energy_ev * critical_angle))**2
displaced = 0.8 * NUCLEAR_SHARE * energy_ev / (2 * DISPLACEMENT_EV)
defects_nm3 = DOSE_CM2 * 1e-14 * displaced / 50.0
damage_hazard = defects_nm3 * cross_section * LAYER_NM
base_hazard = -np.log(1 - DECHANNEL)
damage_matrix = transition(lambda e: 1 + damage_hazard / base_hazard)
damage_tail = tail_after(start, K, damage_matrix)

# Finite-sample damage feedback: explicit average over damage counts.
batch = 100
shallow = profile[:10].sum()
tau = damage_hazard * 10
counts = np.arange(batch + 1)
attenuation = np.exp(-tau * counts / (batch * shallow))
feedback_bias = binom.pmf(counts, batch, shallow) @ attenuation / np.exp(-tau) - 1
small_bias = tau**2 * (1 - shallow) / (2 * batch * shallow)
assert feedback_bias > 0 and np.isclose(feedback_bias, small_bias, rtol=0.1)

print(f"Ion energy: {energy_ev:.0f} eV; energy quantum: {QUANTUM_EV:.0f} eV")
print(f"Layer thickness: {LAYER_NM:.1f} nm; source ions: {SOURCES}")
print(f"Initial channelled fraction: {ENTRY_CHANNELLED:.2f}")
print(f"Dechannelling, recapture per layer: {DECHANNEL:.2f}, {RECAPTURE:.2f}")
print(f"Mean random loss: {QUANTUM_EV/RANDOM_P/LAYER_NM:.1f} eV/nm")
print(f"Initial channelled loss: {2*CHANNEL_P*QUANTUM_EV/LAYER_NM:.1f} eV/nm")
print("Split depths (nm):", *[int(k * LAYER_NM) for k in split_layers])
print(f"Final copies per source path: {final_copies}")
print("Bins: exact fraction | unsplit, relative SE | split, relative SE")
for place, (mean, estimates, errors) in enumerate(rows):
    label = f"{50*place}-{50*(place+1)} nm" if place < 5 else ">250 nm"
    print(f"{label}: {mean:.4e} | {estimates[0]:.4e}, {errors[0]/mean:.3%}"
          f" | {estimates[1]:.4e}, {errors[1]/mean:.3%}")
print(f"Exact tail fraction beyond 200 nm: {tail_mean:.5e}")
print(f"Generating-function tail mean: {pgf_mean:.5e}")
print(f"Simulated tail, unsplit: {plain_tail.mean():.5e}")
print(f"Simulated tail, split: {split_tail.mean():.5e}")
print(f"Tail relative SE, unsplit: {np.sqrt(plain_variance/SOURCES)/tail_mean:.3%}")
print(f"Tail relative SE, split: {np.sqrt(split_variance/SOURCES)/tail_mean:.3%}")
print(f"Relative variance per source, unsplit: {plain_variance/tail_mean**2:.3f}")
print(f"Relative variance per source, split: {split_variance/tail_mean**2:.3f}")
print(f"Split variance, formula: {split_variance:.5e}")
print(f"Split variance, generating function: {pgf_variance:.5e}")
print(f"Split variance, simulation: {sample_variance:.5e}")
print(f"Variance reduction at equal sources: {plain_variance/split_variance:.2f}")
print(f"Work per source, unsplit: {plain_work:.3f} ion-layers")
print(f"Work per source, split: {split_work:.3f} ion-layers")
for factor, gain in gains.items():
    print(f"Tail efficiency gain, factor {factor} at each split: {gain:.4g}")
print(f"Upper bound on depth-only tail gain, ions followed to rest: {plain_variance*plain_work/bound:.2f}")
print(f"Relative variance floor, one split at 100 nm: {floor/tail_mean**2:.3f}")
print(f"Dose: {DOSE_CM2:.1e} cm^-2; tail dose: {DOSE_CM2*tail_mean:.4e} cm^-2")
print(f"Mean concentration, 200-250 nm: {DOSE_CM2*rows[4][0]/50e-7:.4e} cm^-3")
print(f"Tail if all enter channelled: {tail_after(start_state(1), K):.4e}")
print(f"Tail if all enter random: {tail_after(start_state(0), K):.4e}")
print(f"Tail ratio, dechannelling hazard as 1/E (E at layer entry): {energy_tail/tail_mean:.4e}")
print(f"Debye temperature (rough): {DEBYE_K:.0f} K")
print(f"Vibration-square ratio, 350 to 300 K: {heat_ratio:.4f}")
print(f"Tail ratio for that heating: {heat_tail/tail_mean:.4f}")
print(f"Damage inputs: nuclear share {NUCLEAR_SHARE}, threshold {DISPLACEMENT_EV} eV")
print(f"Displaced atoms per ion: {displaced:.1f}; density: {defects_nm3:.4f} nm^-3")
print(f"High-energy critical angle (outside its range here): {critical_angle:.4f} rad; rough cross section: {cross_section:.5f} nm^2")
print(f"Damage attenuation exponent over 50 nm: {tau:.4f}")
print(f"Tail ratio with this damage: {damage_tail/tail_mean:.4f}")
print(f"Fraction stopped before 50 nm: {shallow:.4f}")
print(f"Relative feedback bias, {batch}-ion damage estimate: {feedback_bias:.4e}")
print("tests ok")
```

It prints:

```
Ion energy: 10000 eV; energy quantum: 250 eV
Layer thickness: 5.0 nm; source ions: 100000
Initial channelled fraction: 0.30
Dechannelling, recapture per layer: 0.15, 0.02
Mean random loss: 250.0 eV/nm
Initial channelled loss: 75.0 eV/nm
Split depths (nm): 50 65 80 95 115 130 150 165 180
Final copies per source path: 512
Bins: exact fraction | unsplit, relative SE | split, relative SE
0-50 nm: 5.6024e-01 | 5.5915e-01, 0.280% | 5.6053e-01, 0.280%
50-100 nm: 3.8895e-01 | 3.9155e-01, 0.396% | 3.8957e-01, 0.377%
100-150 nm: 4.3923e-02 | 4.2840e-02, 1.475% | 4.3208e-02, 0.998%
150-200 nm: 6.1111e-03 | 5.6300e-03, 4.033% | 5.9393e-03, 1.339%
200-250 nm: 7.2950e-04 | 8.1000e-04, 11.704% | 7.0428e-04, 1.667%
>250 nm: 4.5067e-05 | 2.0000e-05, 47.104% | 4.4668e-05, 2.772%
Exact tail fraction beyond 200 nm: 7.74572e-04
Generating-function tail mean: 7.74572e-04
Simulated tail, unsplit: 8.30000e-04
Simulated tail, split: 7.48945e-04
Tail relative SE, unsplit: 11.358%
Tail relative SE, split: 1.671%
Relative variance per source, unsplit: 1290.036
Relative variance per source, split: 27.925
Split variance, formula: 1.67539e-05
Split variance, generating function: 1.67539e-05
Split variance, simulation: 1.61124e-05
Variance reduction at equal sources: 46.20
Work per source, unsplit: 10.989 ion-layers
Work per source, split: 32.620 ion-layers
Tail efficiency gain, factor 2 at each split: 15.56
Tail efficiency gain, factor 4 at each split: 0.3054
Tail efficiency gain, factor 8 at each split: 0.0008997
Upper bound on depth-only tail gain, ions followed to rest: 17.28
Relative variance floor, one split at 100 nm: 51.717
Dose: 1.0e+13 cm^-2; tail dose: 7.7457e+09 cm^-2
Mean concentration, 200-250 nm: 1.4590e+15 cm^-3
Tail if all enter channelled: 2.1425e-03
Tail if all enter random: 1.8833e-04
Tail ratio, dechannelling hazard as 1/E (E at layer entry): 8.3793e-05
Debye temperature (rough): 540 K
Vibration-square ratio, 350 to 300 K: 1.1424
Tail ratio for that heating: 0.4407
Damage inputs: nuclear share 0.5, threshold 15.0 eV
Displaced atoms per ion: 133.3; density: 0.2667 nm^-3
High-energy critical angle (outside its range here): 0.1927 rad; rough cross section: 0.00860 nm^2
Damage attenuation exponent over 50 nm: 0.1146
Tail ratio with this damage: 0.9089
Fraction stopped before 50 nm: 0.5602
Relative feedback bias, 100-ion damage estimate: 5.1580e-05
tests ok
```
